# Does a short Si–Si distance in cyclodisiloxane prove a bond?

## Question

Cyclodisiloxane, $\mathrm{H_2Si(\mu\text{-}O)_2SiH_2}$, has a planar four-membered ring with silicon and oxygen alternating. The two silicon atoms sit across the ring from each other, and their separation is about that of the Si–Si single bond in disilane, $\mathrm{H_3Si{-}SiH_3}$. Two silicon atoms at bonding distance ought to be bonded, so I would draw a fifth line across the ring.

I have been told that there is no such bond and that repulsion between the oxygens pushes the silicons together. That sounds odd to me: how can a repulsion between two atoms bring two other atoms closer? And if the distance does not decide the matter, what does?

## Answer

The distance does not decide it, and the electrons show no Si–Si pair. The explanation you were given needs a correction, though. Oxygen–oxygen repulsion can shorten the Si···Si distance, but it does so indirectly: the Si–O edges resist stretching and so couple the two diagonals. How much of the short distance in this molecule is due to that repulsion is not settled by the calculation below.

### What the ring fixes before any Si–Si bond is considered

Let $r$ be the Si–O edge, $u$ the Si···Si diagonal and $v$ the O···O diagonal. The four edges are equal, so the planar ring is a rhombus. Its diagonals bisect each other at right angles, and each edge is the hypotenuse of a triangle with legs $u/2$ and $v/2$:

$$
r^2=\frac{u^2}{4}+\frac{v^2}{4}\quad\Rightarrow\quad u^2+v^2=4r^2 .
$$

Two things follow. First, $u<2r$ whenever the oxygens are apart. Second, if the ring is a square, $u=v=\sqrt2\,r$.

I relaxed the molecule by restricted Hartree–Fock theory in the 6-31G* basis, with $D_{2h}$ symmetry imposed. The edge is $r=1.672$ Å, so

$$
2r\approx3.34\ \text{Å},\qquad \sqrt2\,r\approx2.365\ \text{Å}.
$$

The relaxed ring has $u=2.394$ Å and $v=2.335$ Å. The Si–Si bond of disilane at the same level is 2.353 Å. The ring is thus nearly square, with angles of 88.6° at silicon and 91.4° at oxygen, and the diagonal of a square with Si–O edges happens to be almost as long as a Si–Si bond. This is a numerical coincidence between two lengths. A nearly square ring shows it whatever makes the ring nearly square.

Planarity was imposed, so it needs a check. Lifting both oxygens by 0.1 Å out of the plane, with the other atoms fixed, raises the energy by 0.090 eV. Much of that cost comes from holding the hydrogens still: if they may follow, a harmonic estimate gives about 0.035 eV. The ring resists this fold in either case; other distortions that break the symmetry were not examined.

### How a push along one diagonal shortens the other

Take a model with central forces: each edge has energy $V_e(r)$, and the diagonals have energies $V_S(u)$ and $V_O(v)$. The total is

$$
E(u,v)=4V_e(r)+V_S(u)+V_O(v),\qquad r=\tfrac12\sqrt{u^2+v^2}.
$$

Differentiating $r$ gives $\partial r/\partial u=u/(4r)$ and $\partial r/\partial v=v/(4r)$. At equilibrium both derivatives of $E$ vanish:

$$
\frac{\partial E}{\partial u}=4V_e'\frac{u}{4r}+V_S'=u\left(\frac{V_e'}{r}+\frac{V_S'}{u}\right)=0,
$$

$$
\frac{\partial E}{\partial v}=4V_e'\frac{v}{4r}+V_O'=v\left(\frac{V_e'}{r}+\frac{V_O'}{v}\right)=0 .
$$

Define the force density $w=V'(d)/d$ of a contact of length $d$. It is positive for a contact that pulls its ends together and negative for one that pushes them apart. With $u$ and $v$ nonzero, the two conditions say

$$
w_S=w_O=-w_e .
$$

So in this model the two diagonals have the same character. If the oxygens repel each other at equilibrium, the silicons repel each other too, and the four edges are stretched and pull inward. The silicons are close because the edges hold them there against their own repulsion. A net Si–Si attraction would require a net O–O attraction as well, with compressed edges.

This is a theorem about central forces. A real molecule also has angular preferences at silicon and oxygen, and its energy does not split uniquely into pair terms. The model shows that a short diagonal is possible without attraction across the ring. It does not measure the separate repulsions in the molecule.

### A ring with no attraction across it

To get a definite distance, let both diagonals repel by the same power law, with strengths $E_S$ and $E_O$:

$$
V_S=E_S\left(\frac{d_0}{u}\right)^n,\qquad V_O=E_O\left(\frac{d_0}{v}\right)^n .
$$

Since $V_S'=-nE_Sd_0^n/u^{n+1}$, the force density is $w_S=-nE_Sd_0^n/u^{n+2}$, and likewise for oxygen. Setting $w_S=w_O$ and cancelling the common factor $-nd_0^n$ leaves

$$
\frac{E_S}{u^{n+2}}=\frac{E_O}{v^{n+2}}
\quad\Rightarrow\quad
\frac uv=\left(\frac{E_S}{E_O}\right)^{1/(n+2)} .
$$

Choose harmonic edges, $V_e=\tfrac12k(r-r_0)^2$, with round parameters $k=25$ eV/Å$^2$, $r_0=1.63$ Å, $d_0=2.4$ Å, $n=6$ and $E_S=0.40$ eV. With $E_O=0.50$ eV the formula gives

$$
\frac uv=(0.8)^{1/8}=0.9725 .
$$

Minimizing the energy in three dimensions from an irregular, puckered start gives a flat ring with this ratio, and with $u=2.323$ Å, $v=2.389$ Å and $r=1.666$ Å. The "silicons" of the model are closer than the atoms in disilane, yet they only repel each other. The force balance can be read off as well: the edge has

$$
w_e=\frac{k(r-r_0)}{r}=\frac{25\times0.036}{1.666}\approx0.54\ \text{eV/Å}^2,
$$

and the Si···Si diagonal has $-0.54$ eV/Å$^2$.

Now weaken the O···O repulsion tenfold, to $E_O=0.05$ eV, and hold the other parameters fixed. The ratio becomes $8^{1/8}=1.297$, and the minimum moves to $u=2.604$ Å and $v=2.008$ Å. This answers your first question: in the model, the repulsion between the oxygens does keep the silicons closer together. It also shows how weak the lever is. A tenfold change in repulsion moves $u$ by 0.28 Å, because the strengths enter through an eighth root and the edges keep $u$ below $2r$.

In the limit $E_O\to0$ the formula sends $u/v$ to infinity: the oxygens meet and $u$ reaches $2r$. Real oxygen atoms cannot do this, so the limit marks the end of the model's use.

### The same lever in the real molecule

The response of the molecule can be computed without dividing its energy into pair terms. Add an external force $F$ that pushes the oxygens apart. Its energy is $-Fv$. For small changes $\delta u$ and $\delta v$ from equilibrium, with the hydrogens allowed to follow, the energy change is

$$
\delta E=\tfrac12K_{uu}\,\delta u^2+K_{uv}\,\delta u\,\delta v+\tfrac12K_{vv}\,\delta v^2-F\,\delta v .
$$

The force does not act on $u$ directly, so the condition $\partial(\delta E)/\partial(\delta u)=0$ reads

$$
K_{uu}\,\delta u+K_{uv}\,\delta v=0
\quad\Rightarrow\quad
\delta u=-\frac{K_{uv}}{K_{uu}}\,\delta v .
$$

The silicons approach if $K_{uv}>0$. Stiff edges contribute in this direction. To first order an edge changes by $\delta r=(u\,\delta u+v\,\delta v)/(4r)$, and four edges of stiffness $k$ cost

$$
4\cdot\tfrac12k\,\delta r^2=\frac{k}{8r^2}\,(u\,\delta u+v\,\delta v)^2 .
$$

The cross term is $\dfrac{k\,uv}{4r^2}\,\delta u\,\delta v$, which is a positive contribution to $K_{uv}$. For perfectly rigid edges, $\delta r=0$ and $\delta u=-(v/u)\,\delta v$, almost one for one in a nearly square ring.

For $F=0.5$ eV/Å the Hartree–Fock stiffness matrix predicts $\delta u=-0.008$ Å and $\delta v=0.024$ Å. Correcting this with the true gradient at the displaced geometry gives $-0.008$ and $0.025$ Å. The silicons do approach, by about a third of the distance by which the oxygens separate. The rest goes into the edges:

$$
\delta r\approx\frac{2.394(-0.008)+2.335(0.025)}{4(1.672)}\approx0.006\ \text{Å}.
$$

The response is about 0.016 Å of Si···Si shortening per eV/Å of extra push in Hartree–Fock theory. With the hydrogens moved rigidly with their silicons it is about 0.015 Å in Hartree–Fock theory and about 0.020 Å in second-order perturbation theory (MP2), so the sign and the ratio of about a third are firmer than the digits. Oxygen–oxygen repulsion therefore has the right sign to shorten the diagonal. The response to a small extra push does not tell how much of the present distance is due to the repulsion already in the molecule: that repulsion has not been measured, and removing it need not be a small change.

The charges give a further warning against a one-cause story. In intrinsic atomic orbitals they are $+1.36\,e$ on silicon and $-0.99\,e$ on oxygen, so both diagonals join like charges, and the larger ones are on silicon. Suppose that these point charges were the whole diagonal interaction in the central-force model. Then $n=1$, the strengths are proportional to the squared charges, and

$$
\frac uv=\left(\frac{1.36^2}{0.99^2}\right)^{1/3}\approx1.24 ,
$$

whereas the relaxed ring has $2.394/2.335\approx1.03$. Point-charge repulsion on the diagonals is thus not enough to make the ring nearly square. Short-range repulsion between closed shells and the angular preferences of the atoms are also present, and this calculation does not separate them. What it can settle is whether a shared Si–Si pair is among the causes.

### Counting the electron pairs

Two silicons supply 8 valence electrons, two oxygens 12 and four hydrogens 4. That makes 24 electrons, or 12 pairs:

$$
12=4\ (\text{Si–O})+4\ (\text{Si–H})+4\ (\text{O lone pairs}).
$$

Nothing is left for a Si–Si bond. A count on paper assumes where the pairs go, so the assignment has to be tested. The occupied valence orbitals can be mixed among themselves without changing the Hartree–Fock wavefunction, and Pipek–Mezey localization picks the mixture that concentrates each pair on as few atoms as possible. It gives the twelve pairs listed above. With the electrons assigned to atoms through intrinsic atomic orbitals, the silicon with the smaller share holds at most 0.045 electron in any pair. The same procedure applied to disilane finds six Si–H pairs and one Si–Si pair, in which the smaller share is 0.999 electron. The method does find a Si–Si bond where there is one. The small share in the ring changes little when the electrons are assigned to atoms in another way: localization with meta-Löwdin populations gives about 0.05 electron instead of 0.045. That is still far from the one electron per silicon of a shared pair.

### The bond index, and why one orbital picture can mislead

The Wiberg index between atoms $A$ and $B$ is

$$
W_{AB}=\sum_{m\in A}\sum_{n\in B}P_{mn}^2,\qquad P_{mn}=2\sum_i^{\text{occ}}c_{mi}c_{ni},
$$

in an orthonormal atomic basis with real coefficients. For one pair in the orbital $c_Aa+c_Bb$, with $c_A^2+c_B^2=1$, we have $P_{AB}=2c_Ac_B$ and

$$
W_{AB}=4c_A^2c_B^2 .
$$

This is 1 for an evenly shared pair and 0 for a pair that sits on one atom.

Suppose now that you plot a molecular orbital and see in-phase lobes on both silicons. That orbital alone proves nothing. If the in-phase and out-of-phase combinations $(a\pm b)/\sqrt2$ are both doubly occupied, then

$$
P_{AB}=2\left(\tfrac12-\tfrac12\right)=0 ,
$$

and the index vanishes. The sum over all occupied orbitals is what counts.

The Si–Si index is 0.047 in the ring and 1.002 in disilane. The Si–O index in the ring is 0.730, as expected for shared but polar pairs. The O–O index is 0.088, also far below the value of 1 for an evenly shared pair. The value 0.047 is not zero, mainly because the Si–O pairs have small tails on the second silicon. "No shared bonding pair" is a statement about the absence of a pair, and it does not require zero delocalization.

### The density at the centre of the ring

By symmetry the density gradient vanishes at the midpoint between the silicons, both in the ring and in disilane. The curvatures there tell the two cases apart. If the midpoint is the critical point of a bond, the density there is a maximum in both directions perpendicular to the bond path, so both perpendicular curvatures must be negative.

In disilane they are both $-2.45\ e/\text{Å}^5$. In the ring the curvature normal to the plane is $-1.69\ e/\text{Å}^5$, but towards the oxygens it is $+6.74\ e/\text{Å}^5$: the density rises as one leaves the Si–Si axis in the plane. Along the axis the curvature is also positive, $+0.41\ e/\text{Å}^5$. Two positive curvatures and one negative one characterize a ring critical point, so no straight Si–Si bond path runs through the centre. The signs are firmer than the digits: in a triple-zeta basis with f functions on silicon and oxygen, at nearly the same geometry, the three ring curvatures become $-1.81$, $+7.39$ and $+0.28\ e/\text{Å}^5$, and the density at the centre rises by about $0.01\ e/\text{Å}^3$.

The density value alone would have been a poor witness. It is $0.476\ e/\text{Å}^3$ in the ring, about 72% of the $0.665\ e/\text{Å}^3$ in disilane. In a small ring the density at the centre can be considerable without a bond across it.

### How firm the numbers are

One Newton step from the Hartree–Fock gradient in a triple-zeta basis (def2-TZVP without f functions on silicon and oxygen, 6-31G on hydrogen) changes $u$ by $-0.028$ Å and $v$ by $-0.026$ Å. One step from the PBE0 gradient in 6-31G* changes them by $-0.003$ and $+0.049$ Å. PBE0 adds approximate correlation but also replaces part of the exact exchange, so the second pair is only a rough guide to the effect of correlation.

The ring diagonal exceeds the disilane bond by 0.041 Å in the 6-31G* calculation. That is comparable with the basis shift, and disilane was not recomputed in the larger basis, so I would not lean on the order of the two lengths. Their closeness is what matters here, and it survives a rough test with correlation. Second-order perturbation theory (MP2) in 6-31G*, with the hydrogens moved rigidly with their silicons, gives about 2.41 Å for both ring diagonals and 2.34 Å for the disilane bond. The O···O diagonal is thus about 0.07 Å longer than in Hartree–Fock theory. The Si–Si index changes little with basis and functional: it is 0.047 in the larger basis and 0.054 with PBE0, both at the original geometry. It depends more on how electrons are assigned to atoms. In the Hartree–Fock 6-31G* calculation, meta-Löwdin populations give 0.054 and Mayer's bond index is 0.095. Plain Löwdin orthogonalization of the full basis gives 0.19, but it also raises the Si–O index to 1.07, so it appears to exaggerate sharing in this polar ring.

Cyclodisiloxanes that have been isolated carry bulky organic groups in place of hydrogen, and their Si···Si distances are roughly 2.3 to 2.4 Å. The distance computed here for the parent molecule is similar. I have not computed the effect of replacing those groups by hydrogen. Vibrations and crystal packing are left out too.

### When a line across the ring could be justified

The conclusion depends on the electron count as well as on the ring. Take one hydrogen from each silicon. The molecule $\mathrm{Si_2O_2H_2}$ has 22 valence electrons, or 11 pairs. Four Si–O bonds, two Si–H bonds and four oxygen lone pairs use ten of them:

$$
11-(4+2+4)=1 .
$$

One pair is left over. It might form a Si–Si bond across the ring, sit on one silicon, or remain as two weakly coupled electrons. The count permits a bond without proving it. I have not computed the shape of that ring, and a short Si–Si distance alone would not prove a bond there either. The localized pairs, the bond index and the density would have to be examined for that molecule, and if the two electrons are weakly coupled, a single closed-shell determinant is not a safe starting point.

For $\mathrm{H_2Si(\mu\text{-}O)_2SiH_2}$ itself, draw four Si–O lines and leave the diagonal empty. The main computed values are in the numerical output below.

## Numbers as computed

```
Level: RHF/6-31G*, density fitting; distances in angstrom
Ring Si...Si distance u: 2.394 angstrom
Ring O...O distance v: 2.335 angstrom
Ring Si-O edge r: 1.672 angstrom
Ring O-Si-O angle: 88.6 degrees
Ring Si-O-Si angle: 91.4 degrees
Square-ring diagonal sqrt(2)*r: 2.365 angstrom
Upper limit 2r of the diagonal: 3.345 angstrom
Disilane Si-Si bond: 2.353 angstrom
Both O lifted by 0.1 angstrom, energy rise: 0.090 eV
Ring IAO charges Si, O, H: 1.36, -0.99, -0.19 e
Wiberg index Si-Si, ring: 0.047
Wiberg index Si-Si, disilane: 1.002
Wiberg index Si-O, ring: 0.730
Wiberg index O-O, ring: 0.088
Localized valence pairs, ring: {'H-Si': 4, 'O lone': 4, 'O-Si': 4}
Localized valence pairs, disilane: {'H-Si': 6, 'Si-Si': 1}
Largest smaller-Si share in any one localized pair:
  ring 0.045 e, disilane 0.999 e
Midpoint density, ring: 0.476 e/angstrom^3
Midpoint density, disilane: 0.665 e/angstrom^3
Midpoint curvatures in e/angstrom^5 (x = Si-Si axis, y = in-plane O-O
  axis of the ring, z = normal to the ring):
  ring x, y, z: 0.41, 6.74, -1.69
  disilane x, y, z: 0.35, -2.45, -2.45
Extra O...O push: 0.5 eV/angstrom
  change of u, linear / corrected: -0.008 / -0.008 angstrom
  change of v, linear / corrected: 0.024 / 0.025 angstrom
Shifts of u, v by one Newton step, and Si-Si index there before it:
  RHF/triple-zeta: -0.028, -0.026 angstrom; index 0.047
  PBE0/6-31G*: -0.003, 0.049 angstrom; index 0.054
Spring ring: k = 25 eV/angstrom^2, free edge 1.63 angstrom
  d0 = 2.4 angstrom, n = 6, E_Si = 0.40 eV
  E_O = 0.50 eV: u = 2.323, v = 2.389, r = 1.666 angstrom
    u/v found 0.9725, formula 0.9725
    force density Si...Si -0.541, edge 0.541 eV/angstrom^2
  E_O = 0.05 eV: u = 2.604, v = 2.008, r = 1.644 angstrom
    u/v found 1.2968, formula 1.2968
    force density Si...Si -0.217, edge 0.217 eV/angstrom^2
```
